# False interface traps from minority carriers in germanium and InGaAs capacitors: test program

```python
# RESULT UNDER TEST: a MOS capacitor WITHOUT interface traps shows a conductance
# peak (Gp/w)max = C_I/2 at w = G/C_I, which the conductance method reads as
# a trap density of about 1.24 C_I/q.
# C_I = q n_s/E_s : inversion capacitance; n_s, E_s : surface electron density, field
# G = G_diff + G_dep : minority supply by diffusion and depletion generation
# The reference is a grid solution of the linearised Poisson and continuity
# equations (p-type body). Units: cm, s, V, F/cm2, S/cm2; trap density in 1/(cm2 eV).
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0, hbar, m_e
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

# Rough typical material values; doping and lifetime are chosen.
GE = dict(gap=0.66, Nc=1.04e19, Nv=6.0e18, eps=16.0, N=2e16,
          mun=2000.0, mup=1000.0, tau=2e-7)
INGAAS = dict(gap=0.74, Nc=2.1e17, Nv=7.7e18, eps=13.9, N=1e17,
              mun=5000.0, mup=200.0, tau=1e-9)
CAPTURE = 1e-8       # cm3/s, cross-section 1e-15 cm2 times 1e7 cm/s
DEPTH = 0.02         # cm, thickness of the simulated body
X = 2e-6 * np.sinh(np.linspace(0, np.arcsinh(DEPTH / 2e-6), 800))


def intrinsic(mat, T=300.0):
    return (np.sqrt(mat['Nc'] * mat['Nv']) * (T / 300.0)**1.5
            * np.exp(-mat['gap'] * q / (2 * kB * T)))


class Capacitor:
    """Equilibrium state and small-signal response at a given surface density."""

    def __init__(self, mat, ns, T=300.0, traps=0.0, tau=None):
        self.mat, self.ns, self.T, self.traps = mat, ns, T, traps
        self.tau = mat['tau'] if tau is None else tau
        self.beta = q / (kB * T)
        self.ni = intrinsic(mat, T)
        self.eps = mat['eps'] * epsilon_0 / 100
        self.n0 = self.ni**2 / mat['N']
        self.psi_s = np.log(ns / self.n0) / self.beta
        self.ps = self.ni**2 / ns
        self.solve_dc()
        self.assemble()
        scale = (T / 300.0)**1.5
        edges = np.linspace(-np.log(mat['Nv'] * scale / self.ps),
                            np.log(mat['Nc'] * scale / ns), 401)
        u, du = (edges[1:] + edges[:-1]) / 2, edges[1] - edges[0]
        occ = 1 / (1 + np.exp(u))
        self.ct = q * traps * du * occ * (1 - occ)
        self.gn = q * traps * du * CAPTURE * ns * (1 - occ)
        self.gp = q * traps * du * CAPTURE * self.ps * occ

    def solve_dc(self):
        N, b = self.mat['N'], self.beta
        h = np.diff(X)
        w = np.zeros(len(X))
        w[:-1] += h / 2
        w[1:] += h / 2
        W = np.sqrt(2 * self.eps * self.psi_s / (q * N))
        psi = self.psi_s * np.maximum(1 - X / W, 0)**2
        c = self.eps / h
        for _ in range(300):
            p, n = N * np.exp(-b * psi), self.n0 * np.exp(b * psi)
            rho = q * (p - n - N + self.n0)
            F = np.zeros(len(X))
            F[1:-1] = (c[1:] * (psi[1:-1] - psi[2:])
                       + c[:-1] * (psi[1:-1] - psi[:-2]) - w[1:-1] * rho[1:-1])
            ab = np.zeros((3, len(X)))
            ab[1] = 1.0
            ab[1, 1:-1] = c[1:] + c[:-1] + q * b * w[1:-1] * (p + n)[1:-1]
            ab[0, 2:] = -c[1:]
            ab[2, :-2] = -c[:-1]
            step = np.clip(solve_banded((1, 1), ab, -F), -0.05, 0.05)
            psi = psi + step
            if np.max(np.abs(step)) < 1e-10:
                break
        else:
            raise AssertionError('Poisson iteration did not converge')
        self.p, self.n = N * np.exp(-b * psi), self.n0 * np.exp(b * psi)
        rho0 = q * (self.p[0] - self.n[0] - N + self.n0)
        self.field_grid = (c[0] * (psi[0] - psi[1]) - w[0] * rho0) / self.eps
        self.h, self.w = h, w

    def assemble(self):
        # Unknowns per grid point: potential, electron and hole quasi-Fermi
        # potentials, electron and hole currents to the next point. Separate
        # currents keep weak generation from being rounded away beside the
        # huge conductance of a dense carrier layer.
        m, size = self.mat, 5 * len(X)
        K, M = np.zeros((11, size)), np.zeros((11, size))

        def put(A, r, c, v):
            A[5 + r - c, c] += v

        i = 5 * np.arange(len(X))
        a = i[:-1]
        cn = q * self.beta * self.n * self.w
        cp = q * self.beta * self.p * self.w
        rec = (q * self.beta * self.w * self.ni**2
               / (self.tau * (self.n + self.p + 2 * self.ni)))
        # Poisson rows, each divided by its diagonal
        link = self.eps / self.h
        diag = cn + cp
        diag[:-1] += link
        diag[1:] += link
        put(K, i, i, 1.0)
        put(K, a, a + 5, -link / diag[:-1])
        put(K, a + 5, a, -link / diag[1:])
        put(K, i, i + 1, -cn / diag)
        put(K, i, i + 2, -cp / diag)
        # Continuity rows and scaled current laws
        for s, cap, mob, dens in ((1, cn, m['mun'], self.n), (2, cp, m['mup'], self.p)):
            g = q * mob * np.sqrt(dens[1:] * dens[:-1]) / self.h
            put(K, a + s, a + s + 2, 1.0)
            put(K, a + 5 + s, a + s + 2, -1.0)
            put(K, i + s, i + s, rec)
            put(K, i + s, i + 3 - s, -rec)
            put(M, i + s, i + s, cap)
            put(M, i + s, i, -cap)
            put(K, a + s + 2, a + s, g / (1 + g))
            put(K, a + s + 2, a + 5 + s, -g / (1 + g))
            put(K, a + s + 2, a + s + 2, -1 / (1 + g))
        # Fixed potentials at the ends; no electron current leaves the back
        for r in (0, size - 5, size - 3, size - 2, size - 1):
            for c in range(max(0, r - 5), min(size, r + 6)):
                K[5 + r - c, c] = M[5 + r - c, c] = 0.0
            K[5, r] = 1.0
        self.K, self.M, self.cn0, self.cp0 = K, M, cn[0], cp[0]
        self.R = DEPTH / (q * m['mup'] * m['N'])

    def admittance(self, f):
        """Semiconductor admittance with the body's series resistance removed."""
        jw = 2j * np.pi * f
        ab = self.K + jw * self.M
        yn = yp = ynp = 0.0
        if self.traps > 0:
            s = jw * self.ct + self.gn + self.gp
            yn = np.sum(jw * self.ct * self.gn / s)
            yp = np.sum(jw * self.ct * self.gp / s)
            ynp = np.sum(self.gn * self.gp / s)
            for r, c, v in ((1, 1, yn + ynp), (1, 0, -yn), (1, 2, -ynp),
                            (2, 2, yp + ynp), (2, 0, -yp), (2, 1, -ynp)):
                ab[5 + r - c, c] += v
        rhs = np.zeros(ab.shape[1], complex)
        rhs[0] = 1.0
        v = solve_banded((5, 5), ab, rhs)
        charge = (self.eps / self.h[0] * (v[0] - v[5])
                  + self.cn0 * (v[0] - v[1]) + self.cp0 * (v[0] - v[2]))
        Y = jw * charge + yn * (v[0] - v[1]) + yp * (v[0] - v[2])
        return 1 / (1 / Y - self.R)

    def loss(self, f):
        return self.admittance(f).real / (2 * np.pi * f)

    def formulas(self):
        """Derived C_I, G_diff, G_dep and surface field, for inversion."""
        m, b = self.mat, self.beta
        Es = np.sqrt(2 * q / (self.eps * b)
                     * (m['N'] * (b * self.psi_s - 1) + self.ns))
        phiF = np.log(m['N'] / self.ni) / b
        Ei = np.sqrt(2 * q * m['N'] * (phiF - 1 / b) / self.eps)
        Dn = m['mun'] / b
        Gdiff = q * b * Dn * self.n0 / np.sqrt(Dn * self.tau)
        Gdep = (q * self.ni / (2 * self.tau * Ei)
                * (1 + np.tanh(b * (self.psi_s - phiF) / 2)))
        return q * self.ns / Es, Gdiff, Gdep, Es

    def peak(self):
        CI, G1, G2, _ = self.formulas()
        guess = np.log10((G1 + G2) / (2 * np.pi * CI))
        r = minimize_scalar(lambda s: -self.loss(10**s) * 1e7, method='bounded',
                            bounds=(guess - 1.5, guess + 1.5),
                            options=dict(xatol=1e-4))
        return 10**r.x, -r.fun / 1e7


def window_peak(dev):
    f = np.logspace(3, 6, 121)
    y = np.array([dev.loss(a) for a in f])
    return f[y.argmax()], y.max()


def close(a, b, tol):
    return abs(a / b - 1) < tol


# Reading rule: energy sum over hole-exchanging traps against the closed form
edges = np.linspace(-25, 25, 4001)
uu = (edges[1:] + edges[:-1]) / 2
ff = 1 / (1 + np.exp(uu))


def trap_sum(x):
    return np.sum(ff * (1 - ff) * 1j / (1 + 1j * x * (1 - ff))).real * (edges[1] - edges[0])


def trap_closed(x):
    return np.log(1 + x * x) / (2 * x)


# the sum above is Y/w per qD, whose real part is the loss
r1 = minimize_scalar(lambda x: -trap_sum(x), bounds=(0.2, 10), method='bounded')
r2 = minimize_scalar(lambda x: -trap_closed(x), bounds=(0.2, 10), method='bounded')
assert close(r1.fun, r2.fun, 1e-3) and close(r1.x, r2.x, 1e-2)
XPEAK, RULE = r2.x, -1 / r2.fun
print(f'continuum traps: peak/(qD) = {-r2.fun:.4f} at w*tau = {XPEAK:.3f}')
print(f'reading rule D = {RULE:.3f} (Gp/w)max/q; false D = {RULE/2:.3f} C_I/q')

# Trap-free peaks against the lumped formulas. The formulas neglect terms of
# relative order kT/(q psi), about 7 to 8 percent here, hence the 12 percent tolerance.
# N_I is printed from the formula; integrating n gives six to twelve percent more.
N = GE['N']
print(f'Ge-like: n_i = {intrinsic(GE):.3e} cm^-3, N_A = {N:.1e} cm^-3, '
      f"lifetime = {GE['tau']*1e6:.2f} us")
runs = []
for ratio in (0.2, 1.0, 5.0):
    d = Capacitor(GE, ratio * N)
    f, y = d.peak()
    CI, G1, G2, Es = d.formulas()
    assert close(d.field_grid, Es, 0.01)
    assert close(y, CI / 2, 0.12)
    assert close(f, (G1 + G2) / (2 * np.pi * CI), 0.12)
    runs.append((d, f, y))
    print(f'no traps, n_s/N_A = {ratio:.1f}: psi = {d.psi_s:.3f} V, '
          f'N_I = {CI/(q*d.beta):.2e} cm^-2')
    print(f'  C_I = {CI*1e6:.4f} uF/cm2; peak: formula {CI/2*1e6:.4f}, '
          f'grid {y*1e6:.4f} uF/cm2')
    print(f'  f: formula {(G1+G2)/(2*np.pi*CI)/1e3:.2f}, grid {f/1e3:.2f} kHz; '
          f'false D = {RULE*y/q:.2e} /cm2/eV')
print(f'Ge-like supply: G_diff = {G1*1e3:.3f}, G_dep = {G2*1e3:.3f} mS/cm2')
loss_G = [2 * np.pi * f * y for _, f, y in runs]
assert max(loss_G) / min(loss_G) < 1.15 and runs[2][2] / runs[0][2] > 10
print('Gp at the three peaks = ' + ', '.join(f'{g*1e3:.3f}' for g in loss_G) + ' mS/cm2')
slope = np.log(runs[0][1] / runs[2][1]) / np.log(runs[0][0].ps / runs[2][0].ps)
assert 0.85 < slope < 1.05
print(f'slope of ln f_peak against ln p_s = {slope:.3f} (hole trap: 1)')

edge, f_edge, y_edge = runs[1]
CI_edge = edge.formulas()[0]
CD = np.sqrt(q * edge.eps * N / (2 * (edge.psi_s - 1 / edge.beta)))
assert close(CI_edge, CD, 0.08)
print(f'at n_s = N_A, field without electrons: C_D = {CD*1e6:.4f} uF/cm2, C_D/q = {CD/q:.2e} /cm2/eV')
kT = 1 / edge.beta
assigned = kT * np.log(XPEAK * CAPTURE * GE['Nv'] / (2 * np.pi * f_edge))
fermi = kT * np.log(GE['Nv'] / edge.ps)
lo, hi = [kT * np.log(XPEAK * CAPTURE * GE['Nv'] / (2 * np.pi * f)) for f in (1e6, 1e3)]
assert lo < GE['gap'] / 2 < hi and fermi - assigned > 2 * kT
print(f"energies above E_v: window {lo:.3f} to {hi:.3f}, midgap {GE['gap']/2:.3f} eV")
print(f'  n_s = N_A: from frequency {assigned:.3f}, true Fermi level {fermi:.3f} eV')
print(f'  hole-only trap peak there = {XPEAK*CAPTURE*edge.ps/(2*np.pi):.1f} Hz')

# Causal controls: stop the supply; widen only the gap; cool. The first relies on
# the thin body: a much thicker one would still leave about a tenth of the loss.
blocked = Capacitor(GE, N, tau=1.0).loss(f_edge) / y_edge
assert abs(blocked) < 0.03
print(f'lifetime raised to 1 s: loss at old peak falls to {blocked:.2e} of its value')
wide = Capacitor(dict(GE, gap=1.12), N)
fw, yw = wide.peak()
Cw, Gw1, Gw2, _ = wide.formulas()
f_wide = (Gw1 + Gw2) / (2 * np.pi * Cw)
print(f'gap 1.12 eV: n_i = {wide.ni:.2e} cm^-3, f: formula {f_wide:.3f}, '
      f'grid {fw:.3f} Hz, false D = {RULE*yw/q:.2e} /cm2/eV')
assert close(yw, Cw / 2, 0.12) and close(fw, f_wide, 0.12)
assert fw < 10 and yw > 0.5 * y_edge
cold = Capacitor(GE, N, T=200.0)
fc, yc = cold.peak()
left = cold.loss(1e3)
print(f'Ge-like at 200 K: f = {fc:.3f} Hz; reading left at 1 kHz = {RULE*left/q:.2e} /cm2/eV')
assert fc < 1e3 and left < 0.05 * y_edge

# Second material: supply by generation in the depletion layer. Electrons are
# classical here; confinement would cut N_I at this band bending to about a tenth.
ing = Capacitor(INGAAS, INGAAS['N'])
fi, yi = ing.peak()
Ci, Gi1, Gi2, Ei_s = ing.formulas()
print(f"InGaAs-like: n_i = {ing.ni:.2e}, N_A = n_s = {INGAAS['N']:.1e} cm^-3, "
      f"lifetime = {INGAAS['tau']*1e9:.1f} ns")
print(f'  G_diff = {Gi1*1e3:.4f}, G_dep = {Gi2*1e3:.3f} mS/cm2')
print(f'  f = {fi/1e3:.2f} kHz, false D without confinement = {RULE*yi/q:.2e} /cm2/eV')
assert close(yi, Ci / 2, 0.12) and close(fi, (Gi1 + Gi2) / (2 * np.pi * Ci), 0.12)
assert Gi2 > 10 * Gi1 and G1 > G2
energy = []
for mat, f300 in ((GE, f_edge), (INGAAS, fi)):
    f290 = Capacitor(mat, mat['N'], T=290.0).peak()[0]
    energy.append(kB / q * np.log(f300 / f290) / (1 / 290 - 1 / 300))
print(f'activation energy of f with n_s = N_A held, 290-300 K: Ge-like {energy[0]:.3f}, '
      f'InGaAs-like {energy[1]:.3f} eV')
assert energy[0] > 0.55 and 0.35 < energy[1] < 0.48

# Real traps added: depletion reading is right, inversion reading is not
D_TRUE = 2e11
print(f'Ge-like with true D = {D_TRUE:.1e} /cm2/eV, largest loss in 1 kHz-1 MHz:')
ni = intrinsic(GE)
readings = []
for name, ns in (('p_s = 10 n_i', ni / 10), ('n_s = p_s', ni), ('n_s = 0.2 N_A', 0.2 * N),
                 ('n_s = N_A', N), ('n_s = 5 N_A', 5 * N)):
    f, y = window_peak(Capacitor(GE, ns, traps=D_TRUE))
    readings.append((f, y))
    print(f'  {name}: reading {RULE*y/q:.2e} /cm2/eV at {f/1e3:.2f} kHz')
assert close(RULE * readings[0][1] / q, D_TRUE, 0.08)
assert close(readings[3][1], (CI_edge + q * D_TRUE) / 2, 0.12)
assert RULE * readings[4][1] / q > 5 * D_TRUE and readings[4][0] > 1.01e3
print(f'  (C_I+qD)/2 at n_s = N_A: formula {(CI_edge+q*D_TRUE)/2*1e6:.4f}, '
      f'grid {readings[3][1]*1e6:.4f} uF/cm2')

# Oxide correction and sizes of neglected effects
strong, f5, y5 = runs[2]
Cox, w5 = 3.9 * epsilon_0 / 100 / 2e-7, 2 * np.pi * f5
Ym = 1 / (1 / strong.admittance(f5) + 1 / (1j * w5 * Cox))
Gm, Cm = Ym.real, Ym.imag / w5


def corrected(cox):
    return w5 * cox**2 * Gm / (Gm**2 + w5**2 * (cox - Cm)**2)


assert close(corrected(Cox), y5, 1e-6)
print(f'2 nm EOT: C_ox = {Cox*1e6:.3f} uF/cm2; at n_s = 5 N_A measured '
      f'G = {Gm*1e3:.3f} mS/cm2')
print(f'  C_ox taken 5% low changes the reading by {100*(corrected(.95*Cox)/y5-1):.1f} %')
print(f'series resistance = {edge.R*1e3:.2f} mohm cm2; uncorrected false D at 1 MHz = '
      f'{RULE*2*np.pi*1e6*edge.R*CD**2/q:.1e} /cm2/eV')
print(f"degeneracy n_s/(sqrt(8) N_c): Ge-like 5 N_A {5*N/(8**.5*GE['Nc']):.4f}, "
      f"InGaAs-like {INGAAS['N']/(8**.5*INGAAS['Nc']):.3f}")
Es5 = strong.formulas()[3]
shift = ((hbar**2 / (2 * 0.12 * m_e))**(1 / 3)
         * (9 * np.pi / 8 * q * Es5 * 100)**(2 / 3) / (kB * 300))
print(f'confinement shift, Ge-like, mass 0.12 m_e, n_s = 5 N_A: {shift:.2f} kT')
print(f'oxide field there (EOT) = {strong.eps*Es5/(3.9*epsilon_0/100)/1e6:.3f} MV/cm')
kane = [np.pi * np.sqrt(0.02 * m_e) * (g * q)**1.5 / (2 * 2**.5 * q * hbar * E * 100)
        for g, E in ((GE['gap'], Es5), (INGAAS['gap'], Ei_s))]
print(f'band-to-band tunnelling exponent, had the bands overlapped (mass 0.02 m_e): Ge-like {kane[0]:.0f}, '
      f'InGaAs-like {kane[1]:.0f}')
print('finished without a failed check')
```

Printed output:

```
continuum traps: peak/(qD) = 0.4024 at w*tau = 1.980
reading rule D = 2.485 (Gp/w)max/q; false D = 1.243 C_I/q
Ge-like: n_i = 2.259e+13 cm^-3, N_A = 2.0e+16 cm^-3, lifetime = 0.20 us
no traps, n_s/N_A = 0.2: psi = 0.309 V, N_I = 2.86e+09 cm^-2
  C_I = 0.0177 uF/cm2; peak: formula 0.0089, grid 0.0083 uF/cm2
  f: formula 29.01, grid 27.43 kHz; false D = 1.29e+11 /cm2/eV
no traps, n_s/N_A = 1.0: psi = 0.351 V, N_I = 1.30e+10 cm^-2
  C_I = 0.0804 uF/cm2; peak: formula 0.0402, grid 0.0384 uF/cm2
  f: formula 6.40, grid 6.17 kHz; false D = 5.95e+11 /cm2/eV
no traps, n_s/N_A = 5.0: psi = 0.392 V, N_I = 5.46e+10 cm^-2
  C_I = 0.3383 uF/cm2; peak: formula 0.1691, grid 0.1630 uF/cm2
  f: formula 1.52, grid 1.48 kHz; false D = 2.53e+12 /cm2/eV
Ge-like supply: G_diff = 2.542, G_dep = 0.695 mS/cm2
Gp at the three peaks = 1.431, 1.487, 1.517 mS/cm2
slope of ln f_peak against ln p_s = 0.907 (hole trap: 1)
at n_s = N_A, field without electrons: C_D = 0.0836 uF/cm2, C_D/q = 5.22e+11 /cm2/eV
energies above E_v: window 0.255 to 0.433, midgap 0.330 eV
  n_s = N_A: from frequency 0.386, true Fermi level 0.498 eV
  hole-only trap peak there = 80.4 Hz
lifetime raised to 1 s: loss at old peak falls to 6.89e-03 of its value
gap 1.12 eV: n_i = 3.09e+09 cm^-3, f: formula 0.180, grid 0.178 Hz, false D = 4.04e+11 /cm2/eV
Ge-like at 200 K: f = 1.206 Hz; reading left at 1 kHz = 1.27e+09 /cm2/eV
InGaAs-like: n_i = 7.74e+11, N_A = n_s = 1.0e+17 cm^-3, lifetime = 1.0 ns
  G_diff = 0.0133, G_dep = 1.456 mS/cm2
  f = 1.81 kHz, false D without confinement = 9.66e+11 /cm2/eV
activation energy of f with n_s = N_A held, 290-300 K: Ge-like 0.618, InGaAs-like 0.413 eV
Ge-like with true D = 2.0e+11 /cm2/eV, largest loss in 1 kHz-1 MHz:
  p_s = 10 n_i: reading 2.01e+11 /cm2/eV at 707.95 kHz
  n_s = p_s: reading 2.20e+11 /cm2/eV at 94.41 kHz
  n_s = 0.2 N_A: reading 3.77e+11 /cm2/eV at 11.22 kHz
  n_s = N_A: reading 8.43e+11 /cm2/eV at 4.73 kHz
  n_s = 5 N_A: reading 2.77e+12 /cm2/eV at 1.33 kHz
  (C_I+qD)/2 at n_s = N_A: formula 0.0562, grid 0.0543 uF/cm2
2 nm EOT: C_ox = 1.727 uF/cm2; at n_s = 5 N_A measured G = 1.158 mS/cm2
  C_ox taken 5% low changes the reading by 1.5 %
series resistance = 6.24 mohm cm2; uncorrected false D at 1 MHz = 4.2e+09 /cm2/eV
degeneracy n_s/(sqrt(8) N_c): Ge-like 5 N_A 0.0034, InGaAs-like 0.168
confinement shift, Ge-like, mass 0.12 m_e, n_s = 5 N_A: 1.73 kT
oxide field there (EOT) = 0.194 MV/cm
band-to-band tunnelling exponent, had the bands overlapped (mass 0.02 m_e): Ge-like 64, InGaAs-like 29
finished without a failed check
```
